Centrifugal load on a 20 nm resist line during spin drying

**Question.** After development and a water rinse, a 300 mm wafer is spun dry at 3000 rpm. Near its edge, 15 cm from the axis, stand polymer resist lines 20 nm wide and 40 nm high, separated by 20 nm spaces. How large is the sideways centrifugal load on such a line per area of its sidewall, how does it scale, and can it matter beside the capillary pressure of the rinse water?

**Answer.**

**The acceleration**

Take a point fixed to the wafer at distance R from the axis. At angular speed ω its position is

x = R cos ωt, y = R sin ωt.

Differentiating twice with respect to time gives

d²x/dt² = −ω²R cos ωt = −ω²x,
d²y/dt² = −ω²R sin ωt = −ω²y.

The acceleration points towards the axis and has the magnitude

a = ω²R.

In the frame that turns with the wafer, the line is at rest. Its equation of balance there contains an outward centrifugal force of magnitude a per unit mass. A Coriolis force needs a velocity relative to the wafer, so it does not act on the resting line.

SI units suit this problem. The angular speed is

ω = 2π × 3000/60 = 314.16 rad/s,

and therefore

a = (314.16 rad/s)² × 0.15 m = 14804 m/s².

This is about 1510 times standard gravity. The load also depends on how much mass there is to push.

**From acceleration to load per sidewall area**

Let the line have density ρ, width w, height H and length L. Let its sidewall normal make an angle φ with the radius through its centre. A point inside the line is displaced from the centre by u along the normal and by v along the line. The component of its position along the normal is then R cos φ + u; the displacement v does not contribute, because it is perpendicular to the normal. The centrifugal force per volume is ρω² times the position measured from the axis, so the total force along the normal is

F = LH ∫ ρω² (R cos φ + u) du, with u from −w/2 to w/2.

The term in u is odd and integrates to zero. The constant term gives

F = ρω²R cos φ · LHw.

Dividing the magnitude by the area LH of one sidewall gives

q = ρ w ω² R |cos φ|.

The height has cancelled: a taller line has more mass and more sidewall in the same proportion. The quantity q has the unit of pressure, but nothing presses on the wall with this pressure. It is the uniform sideways pressure that would give the same total force as the inertia distributed through the line.

The largest load, at φ = 0, belongs to a line that runs at right angles to the radius. With a rough resist density of 1200 kg/m³, the mass per sidewall area is

ρw = 1200 kg/m³ × 20 × 10⁻⁹ m = 2.40 × 10⁻⁵ kg/m²,

and the load is

q = 2.40 × 10⁻⁵ kg/m² × 14804 m/s² = 0.355 Pa.

The load is below 1 Pa because a wall 20 nm thick has so little mass per area. The exact density is not decisive: 1500 kg/m³ would give 0.444 Pa.

**How the load scales**

The load is proportional to the width, the density and the radius, and to the square of the spin speed. Doubling the speed at fixed width and radius multiplies it by four, to about 1.4 Pa. The statement "below 1 Pa" therefore belongs to this speed and radius and to narrow lines. Setting ρwa = 1 Pa gives the limiting width

w = 1 Pa/(ρa) = 56.3 nm

for the density of 1200 kg/m³. Nothing special happens to a line at that width. What decides whether the load matters is its size relative to the other loads.

**The capillary pressure**

During drying there can be a stage at which one space still holds water while its neighbour is already dry. Let the wet space have width s, and let the water meet both walls at the contact angle θ, measured through the liquid and smaller than 90°. For long parallel walls the water surface is part of a cylinder of radius Rₘ.

The surface is horizontal in the middle of the space. At the wall it makes the angle θ with the vertical, so it has turned by 90° − θ on the way. On a circle of radius Rₘ, a turn by this angle covers the horizontal distance Rₘ sin(90° − θ) = Rₘ cos θ. That distance is half the space:

s/2 = Rₘ cos θ, hence Rₘ = s/(2 cos θ).

The Young–Laplace equation relates the pressure step across the surface to its curvature. A cylinder is curved in one direction only, so the step is γ/Rₘ, where γ is the surface tension. The air is on the concave side and has the higher pressure. The water pressure is therefore lower by

p_c = γ/Rₘ = 2γ cos θ/s.

The dry side of the line feels air pressure and the wet side feels this reduced pressure, so the line is driven towards the wet space. With the rough values γ = 72 mN/m and θ = 60°, the meniscus radius is 20 nm and

p_c = 2 × 0.072 N/m × 0.5/(20 × 10⁻⁹ m) = 3.60 × 10⁶ Pa = 3.60 MPa.

This exceeds atmospheric pressure, about 0.1 MPa, so the model requires the water to be under tension. If the water could not sustain tension and its pressure stopped at zero, the difference across the line would be about 0.1 MPa. That is still more than 10⁵ times q.

The water surface also pulls directly on the wall where it ends. The horizontal part of this pull is γ sin θ per length, towards the wet space. For a space filled to the top, its ratio to the pressure force p_cH is

γ sin θ/(p_cH) = s tan θ/(2H) = 20 × 1.73/(2 × 40) = 0.43.

It has the same direction as the pressure force. Leaving it out of p_c understates the capillary load and so favours the centrifugal side of the comparison.

**The ratio and its scaling**

For φ = 0, dividing the two loads gives

q/p_c = ρ w ω² R · s/(2γ cos θ) = ρ w s ω² R/(2γ cos θ).

For the example,

q/p_c = 0.355 Pa/(3.60 × 10⁶ Pa) ≈ 9.9 × 10⁻⁸.

The centrifugal load is about one ten-millionth of the one-sided capillary load. The ratio contains the product ws. If lines and spaces shrink together at fixed speed, radius and liquid, the inertia falls in proportion to the size while the capillary pressure rises in inverse proportion. Halving both widths lowers the ratio by a factor of four.

The same scaling shows where the two loads would meet. Put w = s = ℓ and set the ratio to one:

ρℓ²a = 2γ cos θ, hence ℓ = √(2γ cos θ/(ρa)).

Since the ratio grows as ℓ², this length is 20 nm divided by the square root of 9.87 × 10⁻⁸, or about 64 µm. Centrifugal inertia competes with one-sided capillarity for structures tens of micrometres wide, some three thousand times wider than the present lines. This is an order of magnitude only, because at that size the spin also deforms the meniscus.

**What if both sides are wet?**

If the spaces on both sides hold water under identical menisci, the two capillary pressures cancel. The centrifugal load does not cancel, so one may ask how good the balance must be before it takes over. Let the spaces be s − δ/2 and s + δ/2, with the same contact angle. The net capillary load is

Δp = 2γ cos θ [1/(s − δ/2) − 1/(s + δ/2)].

Over a common denominator, the numerator is (s + δ/2) − (s − δ/2) = δ, so

Δp = 2γ cos θ · δ/(s² − δ²/4) ≈ 2γ cos θ · δ/s² for δ much smaller than s.

Setting this equal to q gives

δ = q s²/(2γ cos θ) = s q/p_c = 20 nm × 9.87 × 10⁻⁸ ≈ 2.0 × 10⁻⁶ nm.

Counting the inertia of the water trapped in the two spaces as well would not quite double this length. Either value is far smaller than an atom, so it cannot be read as a real dimension of a resist pattern. It says that the cancellation would have to be better than any real pattern can provide. A difference of 1 nm between the spaces already gives 0.180 MPa, about half a million times q.

There are conceivable ways out of this conclusion. As θ approaches 90° on both sides, cos θ and with it the net capillary load Δp go to zero. For a difference of 1 nm between the spaces, equality with q would need cos θ of about 10⁻⁶, which is again no realistic balance. With only one side wet, even θ = 90° would not remove the capillary load, because the direct pull γ sin θ remains. Another way is the time before drying, when water covers the tops of the lines and there are no menisci between them, or the time after it, when both spaces are dry. Then the capillary load is absent, and the inertia must be judged against the strength of the line itself. Under water at rest relative to the wafer, buoyancy reduces the load further, to (ρ − ρₗ)wa or about 0.06 Pa, where ρₗ is the water density.

**What the loads do to the line**

The line is held at its base. A uniform sideways load p produces there, per unit length, the bending moment

M = ∫ p z dz = pH²/2, with z from 0 to H.

In beam theory the vertical stress varies linearly across the width, σ = kx, with x measured from the mid-plane. The stress must carry the moment:

M = ∫ kx² dx = kw³/12, with x from −w/2 to w/2.

Hence k = 12M/w³, and at the surface, where x = w/2,

σ = kw/2 = 6M/w² = 3p(H/w)².

For H/w = 2 the factor is 12. The centrifugal load then produces a base stress of 4.26 Pa and the capillary pressure one of 43.2 MPa. Within beam theory both loads carry the same factor, because both are uniform over the height, so the two stresses have the same ratio as the loads. Beam theory is rough for so stout a line, and the ratio can shift slightly outside it, because the inertia acts throughout the line and the pressure on its face. The direct pull γ sin θ acts at the top with the full lever arm H. In the filled space it adds a moment γ sin θ · H, which is (s/H) tan θ = 0.87 times that of the pressure.

Glassy polymers yield at roughly some tens of megapascals. The capillary stress, 43 MPa from the pressure alone and about 81 MPa with the sideways pull γ sin θ, is comparable with that. The water surface also pulls the wet face downwards with γ cos θ per length, at a distance w/2 from the mid-plane; the moment γ cos θ · w/2 adds about 5 MPa of bending stress. A few pascals, in contrast, are irrelevant to the strength of the line, with or without menisci.

**Other loads caused by spinning**

The inertia of the line is not the whole mechanical effect of rotation. The following loads are sized for the same wafer, speed and line.

*Water in one space.* Consider a space at right angles to the radius. The walls must supply the force that keeps its water in circular motion. Per sidewall area this is at most

ρₗas = 1000 kg/m³ × 14804 m/s² × 20 × 10⁻⁹ m = 0.296 Pa,

where ρₗ is the water density. Even if one line carried all of it, the sum with its own inertia would be 0.651 Pa.

*A draining film.* Let a water film of thickness h flow steadily outwards over the pattern, with its own acceleration relative to the wafer neglected. If the drag of the air on its upper surface is neglected as well, the wafer must balance the whole centrifugal force on the film. The stress per area of wafer is

τ = ρₗah = 14.8 Pa for h = 1 µm.

If the lines take up all of this force, each line carries the share of one pitch, w + s = 40 nm, spread over a sidewall of height 40 nm. The load per sidewall area is then also 14.8 Pa. This is about 40 times the line's own inertia and well above 1 Pa, yet only about 4 × 10⁻⁶ of p_c. The limit of 1 Pa is thus a statement about the inertia of the resist, not about every force that spinning produces.

*A long connected column.* For a space that runs along the radius, the line beside it has φ = 90°, and its own sideways load vanishes. The water in the space can nevertheless build up pressure. For water at rest relative to the wafer, dp/dr = ρₗω²r, and integrating from r₁ to R gives

p(R) − p(r₁) = ρₗω²(R² − r₁²)/2.

A connected column covering the outer 10 mm gives 0.143 MPa. One reaching from the axis to the edge would give 1.11 MPa, or 0.31 of p_c. This is not negligible. It changes the sideways load if the spaces on the two sides of the line are filled differently; equal columns cancel. Beside a dry space, if the water at the inner end of the column is at the full suction p_c, the build-up weakens the suction further out instead of adding to it. The pressure grows with the length of the column, whereas the inertia of the line involves only its width, and this is why the two differ by so many orders of magnitude.

*Spin-up and air.* If the speed is reached uniformly in 1 s, the tangential acceleration adds a load of 1.1 × 10⁻³ Pa on a suitably oriented line. For the air, a generous scale is its dynamic pressure at the edge speed of 47.1 m/s:

ρ_air(ωR)²/2 ≈ 1330 Pa, with ρ_air = 1.20 kg/m³.

This is a scale, not an estimate of the actual air load. Even so, it is 3.7 × 10⁻⁴ of p_c.

**The real process**

The dimensions resemble dense line patterns made by extreme-ultraviolet lithography on 300 mm wafers. The density, surface tension and contact angle are rough typical values. Surfactants in the rinse can lower γ; if γ cos θ fell tenfold, the ratio q/p_c would still be only about 10⁻⁶. Bulk surface tension is itself an approximation at this scale: with a rough Tolman length of 0.1 nm, the curvature correction is of order 0.5 percent. The assumption most easily broken is that one side is wet and the other fully dry. With both sides wet and a mismatch of 1 nm, the capillary load drops from 3.60 to 0.180 MPa, a factor of 20, which leaves the conclusion intact. Spin speed may still influence collapse through the way the liquid thins, breaks up and leaves the spaces, which this estimate does not describe. Slowing the spin merely to reduce the inertia of the lines would lower a load that is already negligible.

The numerical output below lists the inputs and the computed loads.

Computed results

```
line width: 20 nm
space: 20 nm
line height: 40 nm
radius: 15 cm
spin speed: 3000 rpm
resist density (rough): 1200 kg/m3
water density (rough): 1000 kg/m3
surface tension (rough): 72 mN/m
contact angle (rough): 60 degrees
angular speed: 314.16 rad/s
edge speed: 47.1 m/s
centripetal acceleration: 14804 m/s2
acceleration / standard gravity: 1510
mass per sidewall area: 2.40e-05 kg/m2
centrifugal load: 0.355 Pa
same at density 1500 kg/m3: 0.444 Pa
width at which load is 1 Pa: 56.3 nm
meniscus radius: 20.0 nm
capillary load, one side wet: 3.60 MPa
centrifugal / capillary: 9.87e-08
space difference balancing load: 1.97e-06 nm
capillary load, 1 nm difference: 0.180 MPa
base stress / load: 12
base stress, centrifugal: 4.26 Pa
base stress, capillary: 43.2 MPa
liquid in one space, at most: 0.296 Pa
line plus liquid in one space: 0.651 Pa
film thickness (rough): 1 um
film wall stress: 14.8 Pa
film drag per sidewall area: 14.8 Pa
radial column length: 10 mm
pressure of that column: 0.143 MPa
pressure, column from axis: 1.11 MPa
column from axis / capillary: 0.31
spin-up time: 1 s
spin-up load: 1.13e-03 Pa
air temperature: 295 K
air density: 1.20 kg/m3
air dynamic pressure: 1330 Pa
air dynamic pressure / capillary: 3.7e-04
Tolman length (rough): 0.1 nm
curvature correction: 0.5 percent
```
